**Gravitational sag and Stoney bow of a 300 mm silicon wafer**

The program tests the sag w_g = 3(5+ν)ρg a⁴/(16Mh²) of a wafer on a rim ring, the film bow w_f = 3Fa²/(Mh²), and the film force F* = (5+ν)ρg a²/16 at which they are equal. Here a is the radius, h the thickness, ρ the density, g standard gravity, M the biaxial modulus, ν the in-plane Poisson ratio of the angle-averaged plate and F the film force per length. It asserts that energy minimization on the disc reproduces the ring and clamped sags, the centre stress, the film bow and the independence of F* from thickness and modulus. It also asserts that the ring only has to push, that a layered-plate balance agrees with Stoney's formula within 1 % for four films, and that two large-deflection solutions agree with each other for a loaded, film-covered wafer. The output gives a sag of 103 µm on a ring, about 170 µm on three rim points and 23 µm with a clamped rim. The equal-bow force is 166 N/m, and the four example films give bows from 12 to 187 µm in magnitude. For the oxide-coated wafer, turning it over recovers the film bow to about 3 % and the sag to about 5 % of their linear values.

## Numerical verification

```python
"""
Result under test: a silicon wafer (radius a, thickness h) on a ring at its rim
sags at the centre by     w_g = 3 (5 + nu) rho g a^4 / (16 M h^2),
a film of force per length F on its upper face bows it by
                          w_f = 3 F a^2 / (M h^2),
and the two are equal at  F* = (5 + nu) rho g a^2 / 16.
M: biaxial modulus of the (001) plane; nu: in-plane Poisson ratio of
the angle-averaged plate; rho: density; g: standard gravity. Deflection is positive downward,
film tension is positive. All internal quantities are in SI units.
The formulas are compared with energy minimization on the disc, a layered-plate
force balance, and a large-deflection plate calculation.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.linalg import null_space


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# ---------- inputs: rough typical values for silicon at room temperature ----
radius, thickness = 0.150, 775e-6
density, gravity = 2330.0, constants.g
C11, C12, C44 = 166e9, 64e9, 80e9

# ---------- derived formulas -------------------------------------------------
Q11 = C11 - C12**2 / C11
Q12 = C12 - C12**2 / C11
Q66 = C44
biaxial = Q11 + Q12
Q_mean = (3 * Q11 + Q12 + 2 * Q66) / 4
nu = biaxial / Q_mean - 1
young = Q_mean * (1 - nu**2)
rigidity = Q_mean * thickness**3 / 12
pressure = density * gravity * thickness
sag = 3 * (5 + nu) * density * gravity * radius**4 / (16 * biaxial * thickness**2)
sag_clamped = pressure * radius**4 / (64 * rigidity)
stress_centre = 3 * (3 + nu) * pressure * radius**2 / (8 * thickness**2)
force_equal = (5 + nu) * density * gravity * radius**2 / 16


def stoney_bow(force):
    return 3 * force * radius**2 / (biaxial * thickness**2)


cubic = np.array([[Q11, Q12, 0], [Q12, Q11, 0], [0, 0, Q66]])
isotropic = Q_mean * np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])

# ---------- test: plane-stress stiffness and its angular average ------------
full = np.diag([C11 - C12] * 3 + [C44] * 3)
full[:3, :3] += C12
in_plane = [0, 1, 5]
plane_stress = np.linalg.inv(np.linalg.inv(full)[np.ix_(in_plane, in_plane)])
assert np.allclose(plane_stress, cubic, rtol=1e-10, atol=1.0)
angle = 2 * np.pi * np.arange(64) / 64
bend = np.array([np.cos(angle)**2, np.sin(angle)**2, np.sin(2 * angle)])
assert close(np.mean(np.sum(bend * (plane_stress @ bend), axis=0)), Q_mean, 1e-10)


# ---------- energy minimization for a thin plate on the unit disc -----------
def shape_functions(degree, x, y):
    """Products of Legendre polynomials; key (m, n) = orders of x, y derivative."""
    unit = np.eye(degree + 1)
    px = [leg.legval(x, leg.legder(unit, m)) for m in range(3)]
    py = [leg.legval(y, leg.legder(unit, m)) for m in range(3)]
    i, j = np.array([(i, j) for i in range(degree + 1)
                     for j in range(degree + 1 - i)]).T
    return {(m, n): px[m][i] * py[n][j] for m in range(3) for n in range(3 - m)}


def plate(stiffness, h, a, load, film_force, support="ring", degree=12):
    """Centre deflection, centre curvature and (for a ring) rim reaction."""
    node, weight = leg.leggauss(degree + 2)
    r = (node + 1) / 2
    phi = 2 * np.pi * np.arange(4 * degree) / (4 * degree)
    x, y = np.outer(r, np.cos(phi)).ravel(), np.outer(r, np.sin(phi)).ravel()
    area = np.repeat(weight / 2 * r, phi.size) * 2 * np.pi / phi.size
    f = shape_functions(degree, x, y)
    curv = [f[2, 0], f[0, 2], 2 * f[1, 1]]
    K = sum(stiffness[i, j] * (curv[i] * area) @ curv[j].T
            for i in range(3) for j in range(3)) * h**3 / 12 / a**2
    work = load * a**2 * f[0, 0] @ area
    work = work - film_force * h / 2 * (f[2, 0] + f[0, 2]) @ area
    if support == "three":
        phi = np.pi / 4 + 2 * np.pi * np.arange(3) / 3
    cx, cy = np.cos(phi), np.sin(phi)
    rim = shape_functions(degree, cx, cy)
    rows = rim[0, 0].T
    if support == "clamped":
        rows = np.vstack([rows, (cx * rim[1, 0] + cy * rim[0, 1]).T])
    free = null_space(rows, rcond=1e-10)
    coef = free @ np.linalg.solve(free.T @ K @ free, free.T @ work)
    centre = shape_functions(degree, np.zeros(1), np.zeros(1))
    reaction = None
    if support == "ring":
        point_force = np.linalg.lstsq(rows.T, work - K @ coef, rcond=1e-10)[0]
        reaction = point_force / (2 * np.pi * a / phi.size)
    return coef @ centre[0, 0][:, 0], -coef @ centre[2, 0][:, 0] / a**2, reaction


# sag, clamped sag and centre stress of the angle-averaged plate
w_iso, curvature_iso, _ = plate(isotropic, thickness, radius, pressure, 0)
assert close(w_iso, sag, 1e-6)
assert close(biaxial * thickness / 2 * curvature_iso, stress_centre, 1e-5)
w_clamped = plate(isotropic, thickness, radius, pressure, 0, "clamped")[0]
assert close(w_clamped, sag_clamped, 1e-6)

# true cubic plate: sag, and a ring that only has to push
w_cubic, _, reaction = plate(cubic, thickness, radius, pressure, 0)
w_cubic_fine = plate(cubic, thickness, radius, pressure, 0, degree=16)[0]
assert close(w_cubic, w_cubic_fine, 1e-3)
assert close(w_cubic, sag, 0.03)
assert close(reaction.mean(), pressure * radius / 2, 1e-6)
assert reaction.min() > 0

# film bow of the cubic plate, the same on a ring and on three points
for support in ("ring", "three"):
    bow = plate(cubic, thickness, radius, 0, 100.0, support)[0]
    assert close(bow, stoney_bow(100.0), 1e-5)

# three-point support under gravity
w_three = plate(cubic, thickness, radius, pressure, 0, "three", 16)[0]
w_three_coarse = plate(cubic, thickness, radius, pressure, 0, "three", 12)[0]
assert close(w_three_coarse, w_three, 0.01)
assert w_three > w_cubic > w_clamped

# equal-bow film force: thickness and modulus drop out, radius enters squared
for h_try, scale, a_try in ((500e-6, 1.0, 0.15), (775e-6, 2.0, 0.15),
                            (775e-6, 1.0, 0.10)):
    w_g = plate(scale * isotropic, h_try, a_try, density * gravity * h_try, 0)[0]
    w_1 = plate(scale * isotropic, h_try, a_try, 0, 1.0)[0]
    assert close(w_g / w_1, force_equal * (a_try / radius)**2, 1e-5)


# ---------- layered plate: film of finite thickness and stiffness -----------
def layered_bow(film_thickness, film_stress, film_biaxial):
    low, mid, top = -thickness / 2, thickness / 2, thickness / 2 + film_thickness
    n = [(biaxial * (mid**k - low**k) + film_biaxial * (top**k - mid**k)) / k
         for k in (1, 2, 3)]
    drive = -film_stress * np.array([top - mid, (top**2 - mid**2) / 2])
    curvature = np.linalg.solve([[n[0], -n[1]], [n[1], -n[2]]], drive)[1]
    return curvature * radius**2 / 2


# name, thickness (m), stress (Pa), film biaxial modulus (Pa): rough values
films = [("silicon nitride 20 nm", 20e-9, 1000e6, 300e9),
         ("silicon nitride 100 nm", 100e-9, 1000e6, 300e9),
         ("copper 1000 nm", 1000e-9, 200e6, 190e9),
         ("thermal oxide 1000 nm", 1000e-9, -300e6, 85e9)]
layer_error = []
for name, t_film, s_film, m_film in films:
    ratio = layered_bow(t_film, s_film, m_film) / stoney_bow(s_film * t_film)
    layer_error.append(abs(ratio - 1))
assert max(layer_error) < 0.01


# ---------- large deflections of the angle-averaged plate -------------------
def scaled_loads(load, film_force):
    unit = Q_mean * thickness**4
    return load * radius**4 / unit, film_force * thickness / 2 * radius**2 / unit


def large_deflection(load, film_force):
    """Energy method; lengths scaled by radius, deflection by thickness."""
    p, m = scaled_loads(load, film_force)
    node, weight = leg.leggauss(24)
    r = (node + 1) / 2
    dA = weight / 2 * r
    k = np.arange(1, 5)[:, None]
    f0, f1 = 1 - r**(2 * k), -2 * k * r**(2 * k - 1)
    f2 = -2 * k * (2 * k - 1) * r**(2 * k - 2)
    j = np.arange(8)[:, None]
    ur, ut = (2 * j + 1) * r**(2 * j), r**(2 * j)

    def quadratic(A, B):
        cross = (A * dA) @ B.T
        return (A * dA) @ A.T + (B * dA) @ B.T + nu * (cross + cross.T)

    K_bend, K_stretch = quadratic(f2, f1 / r) / 12, quadratic(ur, ut)
    drive = p * f0 @ dA - m * (f2 + f1 / r) @ dA
    coef = np.linalg.solve(K_bend, drive)
    for _ in range(100):
        s = (coef @ f1)**2 / 2
        b = np.linalg.solve(K_stretch, -(ur + nu * ut) @ (s * dA))
        tension = b @ ur + s + nu * (b @ ut)
        new = np.linalg.solve(K_bend + (f1 * tension * dA) @ f1.T, drive)
        change = np.max(np.abs(new - coef))
        coef = new
        if change < 1e-11:
            break
    assert change < 1e-8
    return coef.sum() * thickness


def large_deflection_ode(load, film_force):
    """Same problem from the differential equations of equilibrium."""
    p, m = scaled_loads(load, film_force)
    start = 1e-3

    def rhs(r, s):
        slope, dslope, tension, dtension, _ = s
        return np.array([dslope,
                         12 * (p * r / 2 + tension * slope) - dslope / r + slope / r**2,
                         dtension,
                         -(1 - nu**2) * slope**2 / (2 * r**2) - 3 * dtension / r,
                         slope])

    def ends(s0, s1):
        # near the centre slope = c r, so tension' = -(1 - nu^2) c^2 r / 8
        return np.array([s0[0] - start * s0[1],
                         s0[3] + (1 - nu**2) * s0[1]**2 * start / 8,
                         s1[2], (s1[1] + nu * s1[0]) / 12 + m, s1[4]])

    mesh = np.linspace(start, 1, 200)
    guess = np.zeros((5, mesh.size))
    w0 = 0.3 * np.sign(p + m)
    guess[0], guess[1], guess[4] = -2 * w0 * mesh, -2 * w0, w0 * (1 - mesh**2)
    solution = solve_bvp(rhs, ends, mesh, guess, tol=1e-6, max_nodes=20000)
    assert solution.success
    return solution.y[4, 0] * thickness


assert close(large_deflection(1e-3 * pressure, 0), 1e-3 * sag, 1e-5)
assert close(large_deflection(pressure, 200.0),
             large_deflection_ode(pressure, 200.0), 1e-4)
sag_large = large_deflection(pressure, 0)
assert close(sag_large, sag, 0.01)

# turning the wafer over separates film bow from sag
oxide_force = films[3][1] * films[3][2]
face_up = large_deflection(pressure, oxide_force)
turned = large_deflection(pressure, -oxide_force)
half_difference, half_sum = (face_up - turned) / 2, (face_up + turned) / 2
assert close(half_difference, stoney_bow(oxide_force), 0.05)

# ---------- sizes of further neglected effects -------------------------------
shear_sag = pressure * radius**2 / (4 * (5 / 6) * C44 * thickness)
copper_density = 8960.0                       # kg/m3, rough
copper_weight = copper_density * films[2][1] / (density * thickness)
tolerance_h = 20e-6                           # m, rough thickness tolerance
thin_change = (thickness / (thickness - tolerance_h))**2 - 1
softening, heating = 6e-5, 1000.0             # 1/K (rough) and K
hot_change = 1 / (1 - softening * heating) - 1

# ---------- output -----------------------------------------------------------
um = 1e6
print(f"wafer radius: {radius*1e3:.0f} mm")
print(f"wafer thickness: {thickness*um:.0f} um")
print(f"density (rough): {density:.0f} kg/m3")
print(f"standard gravity: {gravity:.5f} m/s2")
print(f"C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Q11, Q12: {Q11/1e9:.1f}, {Q12/1e9:.1f} GPa")
print(f"biaxial modulus M: {biaxial/1e9:.1f} GPa")
print(f"angle-averaged plate stiffness: {Q_mean/1e9:.1f} GPa")
print(f"Poisson ratio of the angle-averaged plate: {nu:.3f}")
print(f"matching Young modulus: {young/1e9:.1f} GPa")
print(f"bending rigidity D: {rigidity:.3f} N m")
print(f"weight per area: {pressure:.2f} Pa")
print(f"SAG on a ring, formula: {sag*um:.1f} um")
print(f"SAG on a ring, converted: {sag*1e10:.3e} angstrom")
print(f"sag / thickness: {sag/thickness:.3f}")
print(f"centre bending stress from weight: {stress_centre/1e6:.3f} MPa")
eV_per_A2 = constants.e / 1e-20
print(f"EQUAL-BOW film force F*: {force_equal:.1f} N/m")
print(f"EQUAL-BOW film force, converted: {force_equal/eV_per_A2:.2f} eV/angstrom2")
print(f"film stress for F* at 100 nm: {force_equal/100e-9/1e6:.0f} MPa")
for name, t_film, s_film, m_film in films:
    bow = stoney_bow(t_film * s_film)
    print(f"{name}: stress {s_film/1e6:.0f} MPa, force {t_film*s_film:.0f} N/m, "
          f"bow {bow*um:.1f} um, bow/sag {bow/sag:.2f}")
print(f"sag of cubic plate on a ring, numerical: {w_cubic_fine*um:.1f} um")
print(f"change of sag by cubic anisotropy: {100*(w_cubic_fine/sag-1):.2f} %")
print(f"ring reaction, smallest / mean: {reaction.min()/reaction.mean():.2f}")
print(f"ring reaction, largest / mean: {reaction.max()/reaction.mean():.2f}")
print(f"sag on three rim points, last digit not converged: {w_three*um:.0f} um")
print(f"three-point sag / ring sag, last digit not converged: {w_three/w_cubic_fine:.2f}")
print(f"sag with clamped rim: {sag_clamped*um:.1f} um")
print(f"change of sag by large deflection: {100*(sag_large/sag-1):.2f} %")
print(f"oxide wafer, film up, large-deflection: {face_up*um:.1f} um")
print(f"oxide wafer, turned over, large-deflection: {turned*um:.1f} um")
print(f"half difference (film bow): {half_difference*um:.1f} um")
print(f"half sum (sag): {half_sum*um:.1f} um")
print(f"half difference against Stoney: "
      f"{100*(half_difference/stoney_bow(oxide_force)-1):.2f} %")
print(f"half sum against sag formula: {100*(half_sum/sag-1):.2f} %")
print(f"largest finite-film error of Stoney: {100*max(layer_error):.2f} %")
print(f"sag from transverse shear: {shear_sag*1e9:.1f} nm")
print(f"copper film weight / wafer weight: {100*copper_weight:.2f} %")
print(f"sag change if thinner by {tolerance_h*um:.0f} um: {100*thin_change:.1f} %")
print(f"assumed softening (rough): {softening*1e6:.0f} ppm/K")
print(f"sag change if this softening held over {heating:.0f} K: {100*hot_change:.1f} %")
print("finished without a failed check")
```

It prints:

```
wafer radius: 150 mm
wafer thickness: 775 um
density (rough): 2330 kg/m3
standard gravity: 9.80665 m/s2
C11, C12, C44 (rough): 166, 64, 80 GPa
Q11, Q12: 141.3, 39.3 GPa
biaxial modulus M: 180.7 GPa
angle-averaged plate stiffness: 155.8 GPa
Poisson ratio of the angle-averaged plate: 0.159
matching Young modulus: 151.9 GPa
bending rigidity D: 6.045 N m
weight per area: 17.71 Pa
SAG on a ring, formula: 103.1 um
SAG on a ring, converted: 1.031e+06 angstrom
sag / thickness: 0.133
centre bending stress from weight: 0.786 MPa
EQUAL-BOW film force F*: 165.8 N/m
EQUAL-BOW film force, converted: 10.35 eV/angstrom2
film stress for F* at 100 nm: 1658 MPa
silicon nitride 20 nm: stress 1000 MPa, force 20 N/m, bow 12.4 um, bow/sag 0.12
silicon nitride 100 nm: stress 1000 MPa, force 100 N/m, bow 62.2 um, bow/sag 0.60
copper 1000 nm: stress 200 MPa, force 200 N/m, bow 124.4 um, bow/sag 1.21
thermal oxide 1000 nm: stress -300 MPa, force -300 N/m, bow -186.6 um, bow/sag -1.81
sag of cubic plate on a ring, numerical: 103.2 um
change of sag by cubic anisotropy: 0.03 %
ring reaction, smallest / mean: 0.84
ring reaction, largest / mean: 1.16
sag on three rim points, last digit not converged: 168 um
three-point sag / ring sag, last digit not converged: 1.63
sag with clamped rim: 23.2 um
change of sag by large deflection: -0.57 %
oxide wafer, film up, large-deflection: -83.2 um
oxide wafer, turned over, large-deflection: 278.4 um
half difference (film bow): -180.8 um
half sum (sag): 97.6 um
half difference against Stoney: -3.12 %
half sum against sag formula: -5.36 %
largest finite-film error of Stoney: 0.41 %
sag from transverse shear: 1.9 nm
copper film weight / wafer weight: 0.50 %
sag change if thinner by 20 um: 5.4 %
assumed softening (rough): 60 ppm/K
sag change if this softening held over 1000 K: 6.4 %
finished without a failed check
```
